# Relativistic K-alpha Lines and Their Doublet from Screened Dirac Levels: verification in Python

```python
# Result under test: K-alpha lines estimated from screened Dirac levels.
#   K-alpha1 = E(2p3/2) - E(1s) with nuclear charge number Z-1
#   doublet  = E(2p3/2) - E(2p1/2) with charge number Z-s, s=(s_f+3*s_o)/4
#   Moseley  = (3/4) Ry (Z-1)^2
# s_f: screening of the electric field; s_o: screening of the 2p orbital size.
# Reference: self-consistent radial Dirac atom with local exchange.
# Its internal units are hartree and bohr; kappa labels the Dirac symmetry:
# -1 s1/2, 1 p1/2, -2 p3/2, 2 d3/2, -3 d5/2, 3 f5/2, -4 f7/2.
import numpy as np
import mpmath as mp
from scipy import constants as const

alpha = const.fine_structure
rest_eV = const.m_e * const.c**2 / const.e
rydberg_eV = const.h * const.c * const.Rydberg / const.e
hartree_eV = 2 * rydberg_eV
c_au = 1 / alpha


def dirac_eV(charge, n, j):
    x = alpha * charge
    k = j + 0.5
    ratio = x / (n - k + np.sqrt(k * k - x * x))
    return rest_eV * (1 / np.sqrt(1 + ratio**2) - 1)


# ---- Taylor coefficients of the Dirac binding energies in x = alpha*Z
mp.mp.dps = 50


def binding_series(n, k):
    def binding(x):
        ratio = x / (n - k + mp.sqrt(k * k - x * x))
        return 1 - 1 / mp.sqrt(1 + ratio**2)
    return mp.taylor(binding, 0, 6)


b1s, b2p1, b2p3 = (binding_series(*q) for q in ((1, 1), (2, 1), (2, 2)))
coefficient_1 = float(2 * (b1s[4] - b2p3[4]))
coefficient_2 = float(2 * (b1s[4] - b2p1[4]))
coefficient_split = float(2 * (b2p1[4] - b2p3[4]))
next_split = float((b2p1[6] - b2p3[6]) / (b2p1[4] - b2p3[4]))
assert abs(2 * (b1s[2] - b2p3[2]) - 0.75) < 1e-8
assert abs(coefficient_1 - 15 / 64) < 1e-6
assert abs(coefficient_2 - 11 / 64) < 1e-6
assert abs(coefficient_split - 1 / 16) < 1e-6
assert abs(next_split - 5 / 8) < 1e-5

# ---- logarithmic radial grid and Gaussian basis with kinetic balance
r = np.geomspace(1e-8, 60.0, 1100)
step = np.log(r[1] / r[0])
weight = r * step
exponents = 0.02 * 2.0**np.arange(38)


def orthonormalizer(functions):
    # Ascending exponents keep the matrices graded and rounding small.
    overlap = functions.T @ (weight[:, None] * functions)
    return np.linalg.inv(np.linalg.cholesky(overlap)).T


def make_basis(kappa):
    l = kappa if kappa > 0 else -kappa - 1
    rr = r[:, None]
    large = rr**(l + 1) * np.exp(-exponents * rr**2)
    large /= np.sqrt(weight @ large**2)
    slope = (l + 1 + kappa) * large / rr - 2 * exponents * rr * large
    norm = np.sqrt(weight @ slope**2)
    small = slope / norm
    to_large = orthonormalizer(large)
    X, DX = large @ to_large, slope @ to_large
    Y = small @ orthonormalizer(small)
    coupling = Y.T @ (weight[:, None] * DX)
    kinetic = 0.5 * DX.T @ (weight[:, None] * DX)
    return X, Y, coupling, kinetic


basis = {kappa: make_basis(kappa) for kappa in (-1, 1, -2, 2, -3, 3, -4)}


def solve(kappa, potential, count, relativistic=True):
    X, Y, coupling, kinetic = basis[kappa]
    wv = (weight * potential)[:, None]
    upper = X.T @ (wv * X)
    if not relativistic:
        energy, vector = np.linalg.eigh(upper + kinetic)
        return energy[:count], (X @ vector[:, :count])**2
    n = len(upper)
    lower = Y.T @ (wv * Y) - 2 * c_au**2 * np.eye(n)
    matrix = np.block([[upper, c_au * coupling.T], [c_au * coupling, lower]])
    energy, vector = np.linalg.eigh(matrix)
    chosen = vector[:, n:n + count]  # skip the n negative-energy states
    density = (X @ chosen[:n])**2 + (Y @ chosen[n:])**2
    return energy[n:n + count], density


# ---- closed Dirac formula against diagonalization
worst = 0.0
for charge in (28, 46, 78):
    for kappa, n, j in ((-1, 1, 0.5), (1, 2, 0.5), (-2, 2, 1.5)):
        numeric = solve(kappa, -charge / r, 1)[0][0] * hartree_eV
        worst = max(worst, abs(numeric / dirac_eV(charge, n, j) - 1))
assert worst < 1e-5


def charge_inside(density):
    parts = density * weight
    return np.cumsum(parts) - parts / 2


# ---- field screening of 2p by hydrogenic shells; here r means Z*radius/bohr
shells = {
    "1s": 4 * r**2 * np.exp(-2 * r),
    "2s": 0.5 * r**2 * (1 - r / 2)**2 * np.exp(-r),
    "2p": r**4 * np.exp(-r) / 24,
}
field_weight = shells["2p"] / r**3
field_weight /= weight @ field_weight
share = {name: weight @ (field_weight * charge_inside(p))
         for name, p in shells.items()}
for name, fraction in (("1s", 16 / 27), ("2s", 5 / 64), ("2p", 7 / 64)):
    assert abs(share[name] - fraction) < 2e-4  # trapezoidal error
s_field = 2 * 16 / 27 + 2 * 5 / 64 + 5 * 7 / 64
s_orbit = 2 * 0.85 + 7 * 0.35
s_doublet = (s_field + 3 * s_orbit) / 4


def self_consistent(Z, filled, holes, relativistic=True):
    # filled: number of full s, p, d, f shells; one valence s electron is added
    occupation = {}
    for l, number in enumerate(filled):
        if number:
            for kappa in ([-1] if l == 0 else [l, -l - 1]):
                occupation[kappa] = [2.0 * abs(kappa)] * number
    occupation[-1].append(1.0)
    assert sum(map(sum, occupation.values())) == Z
    for (kappa, index), amount in holes.items():
        occupation[kappa][index] -= amount
    potential = -(1 + (Z - 1) / (1 + 0.606 * r * Z**(1 / 3))**2) / r
    for _ in range(250):
        density = np.zeros_like(r)
        levels = {}
        for kappa, occ in occupation.items():
            levels[kappa], orbitals = solve(
                kappa, potential, len(occ), relativistic)
            density += orbitals @ np.array(occ)
        outer = density * weight / r
        hartree = (charge_inside(density) / r
                   + outer.sum() - np.cumsum(outer) + outer / 2)
        exchange = -(3 * density / (4 * np.pi**2 * r**2))**(1 / 3)
        change = -Z / r + hartree + exchange - potential
        if np.max(np.abs(r * change)) < 2e-5:
            return levels, potential
        potential = potential + 0.4 * change
    raise AssertionError("self-consistency not reached")


print(f"electron rest energy: {rest_eV:.1f} eV")
print(f"Rydberg energy Ry: {rydberg_eV:.5f} eV")
print(f"fine-structure constant: {alpha:.8f}")
print(f"Dirac formula, worst relative deviation: {worst:.1e}")
print(f"field screening per 1s, 2s, 2p electron: "
      f"{16/27:.4f}, {5/64:.4f}, {7/64:.4f}")
print(f"s_f, s_o, s: {s_field:.3f}, {s_orbit:.3f}, {s_doublet:.3f}")

atoms = (("Cu", 29, (3, 2, 1, 0)), ("Ag", 47, (4, 3, 2, 0)),
         ("Au", 79, (5, 4, 3, 1)))
apparent = []
for name, Z, filled in atoms:
    moseley = 0.75 * rydberg_eV * (Z - 1)**2
    level_1s = dirac_eV(Z - 1, 1, 0.5)
    level_2p3 = dirac_eV(Z - 1, 2, 1.5)
    line_1 = level_2p3 - level_1s
    correction = line_1 - moseley
    leading = 15 / 64 * rydberg_eV * alpha**2 * (Z - 1)**4
    charge = Z - s_doublet
    split = dirac_eV(charge, 2, 1.5) - dirac_eV(charge, 2, 0.5)
    split_leading = rydberg_eV * alpha**2 * charge**4 / 16
    split_crude = level_2p3 - dirac_eV(Z - 1, 2, 0.5)
    line_2 = line_1 - split

    line_holes = {(-1, 0): 0.5, (-2, 0): 0.5}
    rel, _ = self_consistent(Z, filled, line_holes)
    nonrel, _ = self_consistent(Z, filled, line_holes, False)
    pair, pair_potential = self_consistent(
        Z, filled, {(1, 0): 0.5, (-2, 0): 0.5})
    ref_line = (rel[-2][0] - rel[-1][0]) * hartree_eV
    ref_nonrel = (nonrel[-2][0] - nonrel[-1][0]) * hartree_eV
    ref_correction = ref_line - ref_nonrel
    ref_split = (pair[-2][0] - pair[1][0]) * hartree_eV
    screen_rel = Z - np.sqrt(ref_line / (0.75 * rydberg_eV))
    screen_nonrel = Z - np.sqrt(ref_nonrel / (0.75 * rydberg_eV))
    apparent.append(screen_rel)

    print(f"{name}: Z = {Z}, alpha(Z-1) = {alpha*(Z-1):.4f}")
    print(f"{name} Dirac 1s, 2p3/2 at Z-1: "
          f"{level_1s:.1f}, {level_2p3:.1f} eV")
    print(f"{name} Moseley energy: {moseley:.1f} eV")
    print(f"{name} correction, leading and full: "
          f"{leading:.1f}, {correction:.1f} eV")
    print(f"{name} correction / Moseley: {100*correction/moseley:.2f} %")
    print(f"{name} K-alpha1, K-alpha2 estimate: "
          f"{line_1:.1f}, {line_2:.1f} eV")
    print(f"{name} doublet, leading and full: "
          f"{split_leading:.2f}, {split:.2f} eV")
    print(f"{name} doublet if Z-1 is used: {split_crude:.2f} eV")
    print(f"{name} reference K-alpha1, nonrel.: "
          f"{ref_line:.1f}, {ref_nonrel:.1f} eV")
    print(f"{name} reference correction: {ref_correction:.1f} eV")
    print(f"{name} reference doublet: {ref_split:.2f} eV")
    print(f"{name} estimate/reference, correction and doublet: "
          f"{correction/ref_correction:.3f}, {split/ref_split:.3f}")
    print(f"{name} K-alpha1 deviation from reference, Moseley and Dirac: "
          f"{100*(moseley/ref_line-1):.2f}, {100*(line_1/ref_line-1):.2f} %")
    print(f"{name} apparent screening, rel. and nonrel.: "
          f"{screen_rel:.2f}, {screen_nonrel:.2f}")

    # Tolerances allow for the simple screening model and for the limits of
    # the reference (local exchange, no Breit interaction), not numerical error.
    assert abs(moseley / ref_nonrel - 1) < 0.03
    assert abs(correction / ref_correction - 1) < 0.25
    assert abs(split / ref_split - 1) < 0.15
    assert abs(split - ref_split) < abs(split_crude - ref_split)
    if Z > 29:
        assert abs(line_1 - ref_line) < abs(moseley - ref_line)

    if name == "Cu":
        print(f"Cu K-alpha1 estimate: {line_1*const.e:.4e} J")
        print(f"Cu doublet estimate: {split*const.e:.3e} J")
        # Spin-orbit formula and screening charges in the copper potential
        orbital = solve(-2, pair_potential, 1, False)[1][:, 0]
        screening_part = pair_potential + Z / r
        gradient = np.gradient(screening_part, step) / r
        inverse_cube = weight @ (orbital / r**3)
        force = Z * inverse_cube + weight @ (orbital * gradient / r)
        spin_orbit = 0.75 * force / c_au**2 * hartree_eV
        found_field = Z - force / inverse_cube
        found_orbit = Z - (24 * inverse_cube)**(1 / 3)
        print(f"Cu spin-orbit formula, same potential: {spin_orbit:.2f} eV")
        print(f"Cu s_f, s_o found in this potential: "
              f"{found_field:.2f}, {found_orbit:.2f}")
        assert abs(spin_orbit / ref_split - 1) < 0.06  # higher orders in x
        assert found_field < found_orbit
        assert abs(found_field - s_field) < 1.0
        assert abs(found_orbit - s_orbit) < 1.0

assert apparent[0] > apparent[1] > apparent[2]
assert apparent[2] < 0
print("all tests passed")
```

Running it gives:

```
electron rest energy: 510999.0 eV
Rydberg energy Ry: 13.60569 eV
fine-structure constant: 0.00729735
Dirac formula, worst relative deviation: 1.6e-06
field screening per 1s, 2s, 2p electron: 0.5926, 0.0781, 0.1094
s_f, s_o, s: 1.888, 4.150, 3.585
Cu: Z = 29, alpha(Z-1) = 0.2043
Cu Dirac 1s, 2p3/2 at Z-1: -10780.6, -2673.7 eV
Cu Moseley energy: 8000.1 eV
Cu correction, leading and full: 104.4, 106.7 eV
Cu correction / Moseley: 1.33 %
Cu K-alpha1, K-alpha2 estimate: 8106.9, 8087.6 eV
Cu doublet, leading and full: 18.89, 19.31 eV
Cu doublet if Z-1 is used: 28.58 eV
Cu reference K-alpha1, nonrel.: 8064.8, 7958.3 eV
Cu reference correction: 106.5 eV
Cu reference doublet: 21.14 eV
Cu estimate/reference, correction and doublet: 1.002, 0.913
Cu K-alpha1 deviation from reference, Moseley and Dirac: -0.80, 0.52 %
Cu apparent screening, rel. and nonrel.: 0.89, 1.07
Cu K-alpha1 estimate: 1.2989e-15 J
Cu doublet estimate: 3.094e-18 J
Cu spin-orbit formula, same potential: 20.46 eV
Cu s_f, s_o found in this potential: 1.68, 3.52
Ag: Z = 47, alpha(Z-1) = 0.3357
Ag Dirac 1s, 2p3/2 at Z-1: -29649.8, -7248.8 eV
Ag Moseley energy: 21592.2 eV
Ag correction, leading and full: 760.3, 808.8 eV
Ag correction / Moseley: 3.75 %
Ag K-alpha1, K-alpha2 estimate: 22401.0, 22229.3 eV
Ag doublet, leading and full: 160.88, 171.70 eV
Ag doublet if Z-1 is used: 218.19 eV
Ag reference K-alpha1, nonrel.: 22245.8, 21443.4 eV
Ag reference correction: 802.4 eV
Ag reference doublet: 178.64 eV
Ag estimate/reference, correction and doublet: 1.008, 0.961
Ag K-alpha1 deviation from reference, Moseley and Dirac: -2.94, 0.70 %
Ag apparent screening, rel. and nonrel.: 0.31, 1.16
Au: Z = 79, alpha(Z-1) = 0.5692
Au Dirac 1s, 2p3/2 at Z-1: -90853.8, -21131.2 eV
Au Moseley energy: 62082.8 eV
Au correction, leading and full: 6285.5, 7639.8 eV
Au correction / Moseley: 12.31 %
Au K-alpha1, K-alpha2 estimate: 69722.6, 67909.2 eV
Au doublet, leading and full: 1464.78, 1813.37 eV
Au doublet if Z-1 is used: 2110.83 eV
Au reference K-alpha1, nonrel.: 69284.6, 61707.4 eV
Au reference correction: 7577.2 eV
Au reference doublet: 1857.48 eV
Au estimate/reference, correction and doublet: 1.008, 0.976
Au K-alpha1 deviation from reference, Moseley and Dirac: -10.39, 0.63 %
Au apparent screening, rel. and nonrel.: -3.40, 1.24
all tests passed
```
